# Momentum Transfer in an Inverse-Fourth-Power Attraction: Isotropic and Specular Capture

## First half: capture, glancing orbits and the isotropic rule

Q: I have been given this claim. An ion and an atom attract each other through a pure inverse-fourth-power potential. Orbits that fall inward are scattered isotropically. The momentum-transfer cross section is then 1.105 times the Langevin capture cross section. I do not see why both the assumption and the number should be right.

A: They do not belong together. The number 1.105 follows from a different rule for the captured orbits. To see this we must separate what the potential determines from what has to be added to it.

Q: Start with the potential. Where does the fourth power come from?

A: Take a singly charged ion at distance $r$ from a neutral, spherical atom. The ion's field at the atom has magnitude $e/(4\pi\varepsilon_0r^2)$. If the atom has polarizability volume $a$, this field induces the dipole
$$
p=4\pi\varepsilon_0a\,\frac{e}{4\pi\varepsilon_0r^2}=\frac{ae}{r^2}.
$$
The energy of an induced dipole is minus one half of dipole times field. The half accounts for the work spent in making the dipole. Therefore
$$
V(r)=-\frac12\,\frac{ae}{r^2}\,\frac{e}{4\pi\varepsilon_0r^2}
=-\frac{C}{r^4},\qquad C=\frac{ae^2}{8\pi\varepsilon_0}.
$$
This is the leading long-range term for such a pair. I assume for now that it holds at all distances, that the motion is classical, and that collisions are elastic.

Q: And what does "momentum transfer" measure?

A: Let $\mu$ be the reduced mass and $\mathbf g$ the relative velocity before the collision, with magnitude $v$. An elastic collision turns $\mathbf g$ through an angle $\chi$ without changing its magnitude. The azimuth around $\mathbf g$ is uniformly distributed, so the sideways components average to zero. The mean relative momentum afterwards is $\mu\mathbf g\cos\chi$, and the mean loss is $\mu\mathbf g(1-\cos\chi)$.

Orbits with impact parameter between $b$ and $b+db$ occupy the area $2\pi b\,db$. Weighting that area by the fractional loss gives
$$
S_m=2\pi\int_0^\infty(1-\cos\chi)\,b\,db.
$$
A head-on reversal has weight 2, a right-angle deflection has weight 1, and a slight deflection has a weight close to zero.

Q: Which orbits are captured?

A: The angular momentum is $L=\mu vb$, and the energy is $E=\mu v^2/2$. The centrifugal energy is
$$
\frac{L^2}{2\mu r^2}=\frac{\mu v^2b^2}{2r^2}=\frac{Eb^2}{r^2},
$$
so conservation of energy reads
$$
\frac{\mu\dot r^2}{2}=E\left(1-\frac{b^2}{r^2}+\frac{C}{Er^4}\right).
$$
The orbit reaches the centre if the bracket stays positive all the way in. Multiplying the bracket by $r^2$ turns this condition into
$$
b^2<r^2+\frac{C}{Er^2}\qquad\text{for every }r.
$$
The right side is a sum of two positive terms whose product is $C/E$. Since
$$
r^2+\frac{C}{Er^2}
=\left(r-\frac{\sqrt{C/E}}{r}\right)^2+2\sqrt{\frac CE},
$$
its minimum is $2\sqrt{C/E}$, reached at $r^2=\sqrt{C/E}$. The limiting impact parameter $b_L$ and the Langevin capture cross section are therefore
$$
b_L^2=2\sqrt{\frac CE},\qquad S_L=\pi b_L^2.
$$
The minimum lies at the critical radius $r_c=b_L/\sqrt2$. An orbit with $b=b_L$ approaches the circle of that radius.

Q: Then the fate of an orbit with $b<b_L$ should follow from the same potential. Why is any rule needed?

A: Near the centre the attraction dominates the other terms in the energy equation. Hence
$$
\frac{\mu\dot r^2}{2}\simeq\frac{C}{r^4},\qquad
dt\simeq-\sqrt{\frac{\mu}{2C}}\,r^2dr.
$$
From a small radius $r$ the particle reaches the centre in the finite time $\sqrt{\mu/(2C)}\,r^3/3$, with unbounded speed. The equation of motion has no defined continuation there. A rule for the exit must represent the short-range interaction missing from $V$. Isotropic scattering is one such rule.

Q: Before using it, can we remove the dependence on energy?

A: Yes. Define
$$
y=\frac{b^2}{b_L^2},\qquad b\,db=\frac{b_L^2}{2}\,dy.
$$
The definition of $S_m$ becomes
$$
\frac{S_m}{S_L}=\int_0^\infty(1-\cos\chi)\,dy.
$$
Capture occupies $0<y<1$. Let $\langle\cos\chi\rangle_c$ be the mean cosine over that interval. Then
$$
\frac{S_m}{S_L}=1-\langle\cos\chi\rangle_c+J,\qquad
J=\int_1^\infty(1-\cos\chi)\,dy.
$$
The potential determines $J$. The added rule determines the mean cosine.

Q: So an orbit that misses capture still counts. How do you find its deflection?

A: Angular momentum gives $\dot\theta=vb/r^2$. The energy equation gives
$$
|\dot r|=v\sqrt{1-\frac{b^2}{r^2}+\frac{C}{Er^4}}.
$$
Dividing the first rate by the second gives the angle swept per unit radial distance. Now set $u=b/r$, so that $|du|=b|dr|/r^2$. The definition of $b_L$ also gives $C/E=b_L^4/4$, and hence
$$
\frac{C}{Er^4}=\frac{b_L^4}{4b^4}\,u^4=\frac{u^4}{4y^2}.
$$
The angle swept from infinity to the nearest point is
$$
\Phi=\int_0^{u_0}\frac{du}{\sqrt{1-u^2+u^4/(4y^2)}},
$$
where $u_0$ is the smallest positive zero of the expression under the root. The outward path mirrors the inward one, so the total swept angle is $2\Phi$. A straight path sweeps $\pi$. With positive $\chi$ denoting repulsion,
$$
\chi=\pi-2\Phi.
$$
Attraction makes the swept angle exceed $\pi$, so $\chi$ is negative. The cosine is unaffected by that sign.

Q: The quartic looks awkward. Does it reduce to something known?

A: It is quadratic in $u^2$. For $y>1$ it has two positive zeros in that variable, $u_0^2<u_1^2$, and factors as
$$
1-u^2+\frac{u^4}{4y^2}
=\left(1-\frac{u^2}{u_0^2}\right)\left(1-\frac{u^2}{u_1^2}\right).
$$
Comparing coefficients gives
$$
\frac1{u_0^2}+\frac1{u_1^2}=1,\qquad
\frac1{u_0^2u_1^2}=\frac1{4y^2}.
$$
Let $k=u_0/u_1$, with $0<k<1$. Then $1/u_1^2=k^2/u_0^2$. The first relation gives $u_0^2=1+k^2$. The second becomes $k^2/u_0^4=1/(4y^2)$, whose positive root is
$$
y=\frac{u_0^2}{2k}=\frac{1+k^2}{2k}.
$$
With $u=u_0s$, the integral becomes
$$
\Phi=\sqrt{1+k^2}\int_0^1
\frac{ds}{\sqrt{(1-s^2)(1-k^2s^2)}}
=\sqrt{1+k^2}\,K(k).
$$
Here $K$ is the complete elliptic integral with modulus $k$. Setting $s=\sin\varphi$ gives its other form,
$$
K(k)=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{1-k^2\sin^2\varphi}}.
$$

Q: Does this give a sensible weak deflection at large distance?

A: Large $y$ means small $k$, with $k\simeq1/(2y)$. Expanding the integrand of $K$ to first order in $k^2$ gives $1+\tfrac12k^2\sin^2\varphi$. The mean of $\sin^2\varphi$ over the interval is one half, so
$$
K\simeq\frac\pi2\left(1+\frac{k^2}{4}\right),\qquad
\sqrt{1+k^2}\simeq1+\frac{k^2}{2}.
$$
To this order $\Phi\simeq(\pi/2)(1+3k^2/4)$, and
$$
\chi\simeq-\frac{3\pi k^2}{4}\simeq-\frac{3\pi}{16y^2}.
$$
The deflection falls as the fourth power of $b$. At $b=2b_L$, where $y=4$, this estimate is $-2.11^\circ$, while the elliptic formula gives $-2.18^\circ$.

Q: But there are infinitely many distant orbits. Could their total be infinite?

A: Their area is infinite, but their weighted contribution is not. For small angles $1-\cos\chi\simeq\chi^2/2$, which falls as $y^{-4}$. Beyond a large value $y_0$ the leading contribution is
$$
\frac12\left(\frac{3\pi}{16}\right)^2\int_{y_0}^{\infty}\frac{dy}{y^4}
=\frac16\left(\frac{3\pi}{16}\right)^2\frac1{y_0^3}.
$$
For $y_0=4$ this is about $0.0009$. Orbits passing beyond twice the capture impact parameter hardly matter to momentum transfer.

Q: The other end worries me more. At the edge of capture an orbit can circle many times.

A: It can. Put $\delta=1-k$ and $x=1-s$, both small. The factors in the integral for $K$ become $1-s^2\simeq2x$ and $1-k^2s^2\simeq2(x+\delta)$. The part of the integral near $s=1$ is therefore
$$
\int\frac{dx}{2\sqrt{x(x+\delta)}},
$$
which grows as $\tfrac12\ln(1/\delta)$. Also,
$$
y-1=\frac{(1-k)^2}{2k}\simeq\frac{\delta^2}{2}.
$$
Thus $\Phi$ grows logarithmically as $y$ approaches 1, and the exit direction turns ever faster with $y$. Still, $1-\cos\chi$ lies between 0 and 2. A strip of vanishing width in $y$ therefore contributes a vanishing amount, however often its orbits wind.

The elliptic formula gives these values outside capture:

| $b/b_L$ | $\chi$ | $1-\cos\chi$ |
|---:|---:|---:|
| 1.01 | $-121.14^\circ$ | 1.517 |
| 1.10 | $-40.64^\circ$ | 0.241 |
| 1.50 | $-7.50^\circ$ | 0.0086 |
| 2.00 | $-2.18^\circ$ | 0.0007 |

Q: Now turn that into a number for $J$.

A: Since $\chi=\pi-2\Phi$,
$$
1-\cos\chi=1+\cos2\Phi=2\cos^2\Phi.
$$
The relation between $y$ and $k$ gives
$$
\frac{dy}{dk}=\frac12\left(1-\frac1{k^2}\right)
=-\frac{1-k^2}{2k^2}.
$$
As $y$ runs from 1 to infinity, $k$ runs from 1 to 0. Reversing these limits removes the minus sign:
$$
J=\int_0^1\cos^2\!\left[\sqrt{1+k^2}\,K(k)\right]
\frac{1-k^2}{k^2}\,dk.
$$
The factor $1/k^2$ is harmless. For small $k$, $\Phi\simeq\pi/2+3\pi k^2/8$, so $\cos^2\Phi\simeq(3\pi k^2/8)^2$, and the integrand vanishes as $k^2$.

At the other end I substitute $k=1-e^{-s}$, where $s$ is now a new integration variable. This spreads out the rapid winding, because $\Phi$ grows linearly with $s$ while the measure supplies a decaying exponential. Adaptive numerical quadrature over $0<s<40$ gives
$$
J=0.2073.
$$

Q: Then apply the isotropic rule. In which frame is it isotropic?

A: In the centre-of-mass frame, where $\chi$ is defined. A uniform distribution over directions is uniform in $c=\cos\chi$ between $-1$ and 1. Thus
$$
\langle\cos\chi\rangle_c=\frac12\int_{-1}^{1}c\,dc=0.
$$
Captured orbits contribute 1, and glancing orbits add $J$:
$$
\boxed{\frac{S_m}{S_L}=1+J\simeq1.207}
\qquad\text{(isotropic capture).}
$$

Q: Could a different treatment of the glancing orbits bring this down to 1.105?

A: Not within this potential, because their deflection is already determined. With $J$ fixed, a ratio of 1.105 requires
$$
\langle\cos\chi\rangle_c=1+0.207-1.105=0.102.
$$
The captured orbits would have to leave with a slight forward bias. Isotropic scattering has no such bias, so the original claim is false.

## Second half: the reflecting core and ion transport

Q: Before you explain the forward bias, restate what we are carrying over.

A: The potential is $V=-C/r^4$, with $C=ae^2/(8\pi\varepsilon_0)$ and polarizability volume $a$. The reduced mass is $\mu$, the relative speed is $v$, and $E=\mu v^2/2$. Capture occurs below the impact parameter $b_L$, where $b_L^2=2\sqrt{C/E}$. Its cross section is $S_L=\pi b_L^2$, and its critical radius is $r_c=b_L/\sqrt2$.

With $y=b^2/b_L^2$ and deflection angle $\chi$, the momentum-transfer cross section obeys
$$
\frac{S_m}{S_L}=1-\langle\cos\chi\rangle_c+J,\qquad J=0.2073.
$$
The average covers captured orbits, $0<y<1$. Isotropic capture makes it zero and gives 1.207.

Q: What physical rule would make the average positive?

A: Put a hard, smooth sphere of radius $d$ at the centre and let $d$ tend to zero. At contact the radial velocity reverses and the tangential velocity is unchanged. This is specular reflection. Energy and angular momentum are conserved, so the outward path mirrors the inward path.

The deflection is again $\chi=\pi-2\Phi$. The inward path now ends at the core instead of at a turning point. In the point-core limit, $u=b/r$ runs to infinity:
$$
\Phi=\int_0^\infty\frac{du}{\sqrt{1-u^2+u^4/(4y^2)}}.
$$

Q: Is that limit safe? The particle moves infinitely fast at the centre.

A: Its speed diverges, but the angle it sweeps converges. At large $u$ the integrand approaches $2y/u^2$. A small core removes the part beyond $u=b/d$, which is approximately
$$
\int_{b/d}^{\infty}\frac{2y}{u^2}\,du
=\frac{2yd}{b}=2\sqrt y\,\frac d{b_L}.
$$
The last step uses $b=b_L\sqrt y$. This missing angle vanishes with $d$.

Q: Can the integral be expressed through $K$ again?

A: Yes. First set $u=\sqrt{2y}\,t$. Then $u^2=2yt^2$ and $u^4/(4y^2)=t^4$, so
$$
\Phi=\sqrt{2y}\int_0^\infty\frac{dt}{\sqrt{1-2yt^2+t^4}}.
$$
Next set $t=\tan(\varphi/2)$, with $0<\varphi<\pi$. This gives
$$
dt=\frac12(1+t^2)\,d\varphi,\qquad
\frac{t^2}{(1+t^2)^2}=\frac{\sin^2\varphi}{4}.
$$
The polynomial can be rearranged as
$$
1-2yt^2+t^4=(1+t^2)^2-2(1+y)t^2
=(1+t^2)^2\left[1-\frac{1+y}{2}\sin^2\varphi\right].
$$
The factors $1+t^2$ cancel. The remaining integrand is symmetric about $\varphi=\pi/2$, so half the integral from 0 to $\pi$ equals the integral from 0 to $\pi/2$. Hence
$$
\Phi=\sqrt{2y}\,K(\kappa),\qquad
\kappa^2=\frac{1+y}{2}.
$$

Q: What do these orbits do as the impact parameter increases?

A: At $y=0$, $\Phi=0$ and $\chi=\pi$: a head-on particle returns along its path. Both $\sqrt{2y}$ and $K(\kappa)$ increase with $y$, so the swept angle $2\Phi$ grows steadily. The exit direction turns from backward towards forward and then continues around. As $y$ approaches 1, $\kappa$ approaches 1 and the winding becomes unbounded.

The average follows from $\cos\chi=-\cos2\Phi$. Define
$$
A=-\langle\cos\chi\rangle_c
=\int_0^1\cos\!\left[2\sqrt{2y}\,K(\kappa)\right]dy.
$$
With $y=1-e^{-s}$, adaptive quadrature over $0<s<40$ gives $A=-0.1021$. The mean cosine is therefore $+0.102$, and
$$
\boxed{\frac{S_m}{S_L}=1+J+A\simeq1.105}
\qquad\text{(specular point core).}
$$
This is the source of the number in the original claim. The two rules share the same capture area and the same glancing orbits. They differ in the mean cosine after capture.

Q: Which rule is correct for a real ion?

A: The long-range potential cannot decide that. The answer depends on the short-range force and on any internal degrees of freedom. Isotropy is a statistical assumption, while specular reflection from a point is a definite mechanical model. Neither follows from capture alone. The specular value is, however, not special to a hard sphere. A soft central repulsive wall also returns the orbit as its mirror image, and the angle swept near the wall vanishes as its radius becomes small beside $b_L$. For the soft 8-4 and 12-4 potentials $V=-(C/r^4)[1-(\sigma/r)^{n-4}]$ with $n=8$ and $n=12$, the ratio is 1.089 and 1.083 at $\sigma/b_L=0.1$, and it tends to 1.105 as $\sigma/b_L\to0$. For an atomic ion scattered elastically by an atom through one such potential, 1.105 is therefore the classical low-energy limit. A softened centre that lets the orbit pass straight through reverses the sign of the mean cosine and gives $1+J-A\simeq1.309$.

Q: What does this difference do to something measurable, such as mobility?

A: First find the momentum-transfer rate coefficient $k_m=S_mv$. From $E=\mu v^2/2$,
$$
\sqrt{\frac CE}=\frac1v\sqrt{\frac{2C}{\mu}}.
$$
The capture rate coefficient is therefore
$$
k_L=S_Lv=2\pi\sqrt{\frac{2C}{\mu}}
=2\pi\sqrt{\frac{ae^2}{4\pi\varepsilon_0\mu}}.
$$
The speed has cancelled. For either of our two rules $S_m/S_L$ is also constant, so $k_m=(S_m/S_L)k_L$ is independent of speed.

Consider ions drifting at mean velocity $v_d$ through a gas at rest, with atom density $N$, in a uniform field $F$. A collision changes an ion's momentum on average by $-\mu\mathbf g(1-\cos\chi)$. Summing over collisions gives the mean drag force $-\mu Nk_m\langle\mathbf g\rangle$. Since the gas has no mean velocity, $\langle\mathbf g\rangle$ equals the drift velocity. In a steady state
$$
eF=\mu Nk_mv_d,
$$
and the mobility is
$$
M_i=\frac{v_d}{F}=\frac{e}{\mu Nk_m}.
$$
A larger momentum-transfer ratio means a lower mobility.

Q: You averaged without knowing the ion velocity distribution. Is that legitimate?

A: Here it is, because $k_m$ is a constant and comes outside the average. With a speed-dependent $k_m$, faster and slower encounters would have different weights, and the distribution would matter.

Q: The field also heats the ions. Can you find that without the distribution?

A: The mean energy can be found the same way. Let the ion and atom masses be $m_i$ and $m_n$, their velocities $\mathbf w$ and $\mathbf w_n$, and their total mass $M=m_i+m_n$. The centre-of-mass velocity is $\mathbf W=(m_i\mathbf w+m_n\mathbf w_n)/M$, and $\mathbf w=\mathbf W+(m_n/M)\mathbf g$. In a collision $\mathbf W$ and $|\mathbf g|$ do not change. The ion's energy change is therefore
$$
\Delta\varepsilon=\frac{m_im_n}{M}\,\mathbf W\cdot(\mathbf g'-\mathbf g)
=\mu\,\mathbf W\cdot(\mathbf g'-\mathbf g),
$$
where $\mathbf g'$ is the relative velocity afterwards. Averaging over azimuth and summing over collisions gives the energy-loss rate $\mu Nk_m\langle\mathbf W\cdot\mathbf g\rangle$.

Since $\mathbf g=\mathbf w-\mathbf w_n$,
$$
\mathbf W\cdot\mathbf g=
\frac{m_iw^2-m_nw_n^2+(m_n-m_i)\mathbf w\cdot\mathbf w_n}{M}.
$$
The ion and gas velocities are uncorrelated before a collision, and the gas has zero mean velocity, so the last term averages to zero. For a thermal gas $m_n\langle w_n^2\rangle=3k_BT$. The field supplies power $eFv_d=\mu Nk_mv_d^2$. Equating gain and loss gives
$$
m_i\langle w^2\rangle=3k_BT+Mv_d^2.
$$
The mean relative energy is then
$$
\frac\mu2\left(\langle w^2\rangle+\langle w_n^2\rangle\right)
=\frac\mu2\left[\frac{3k_BT+Mv_d^2}{m_i}+\frac{3k_BT}{m_n}\right]
=\frac32k_BT+\frac12m_nv_d^2.
$$
The last equality uses $1/m_i+1/m_n=1/\mu$ and $\mu M=m_im_n$. Field heating raises the effective temperature of relative motion by $m_nv_d^2/(3k_B)$.

Q: Put numbers into this.

A: Take round parameters in the rough regime of a metal ion crossing an atomic process gas during ionized sputter deposition: ion mass 50 u, atom mass 40 u, $a=1.5$ Å$^3$, gas temperature 300 K, pressure 10 mTorr and field 0.05 V/cm. The reduced mass is $50\times40/90=22.22$ u.

The polarizability gives $C=10.80$ eV Å$^4$. I use the thermal mean relative energy, $E=3k_BT/2=0.03878$ eV, as a representative energy. Then
$$
b_L=\left(\frac{4\times10.80}{0.03878}\right)^{1/4}\text{Å}
=5.78\ \text{Å}.
$$
The critical radius is 4.09 Å, and $S_L=104.9$ Å$^2$. Isotropic capture gives $S_m=1.207\times104.9=126.6$ Å$^2$. The specular point core gives 115.9 Å$^2$.

At this energy $v=580$ m/s, so $k_L=S_Lv=6.08\times10^{-10}$ cm$^3$/s. For isotropic capture $k_m=7.35\times10^{-10}$ cm$^3$/s. The ideal-gas density is $N=3.219\times10^{14}$ cm$^{-3}$, which gives $Nk_m=2.36\times10^5$ s$^{-1}$.

The isotropic mobility is $1.84\times10^5$ cm$^2$/Vs, and the drift speed is 91.8 m/s. With all other inputs fixed, the specular point core gives $2.01\times10^5$ cm$^2$/Vs, about 9 percent more.

Q: An atom is not a point. Does its size matter at these energies?

A: Yes, considerably. Take a specular core of radius $d=2.5$ Å, a rough model value. It lies inside the critical radius. The turning point of a glancing orbit satisfies
$$
r_0^2=\frac{b^2}{1+k^2}=\frac{b_L^2y}{1+k^2}
=\frac{b_L^2}{2k}>\frac{b_L^2}{2}=r_c^2,
$$
where $k<1$ is the modulus from the first half. Glancing orbits therefore miss the core, and $J$ is unchanged.

For captured orbits the integral for $\Phi$ now stops at $u=b/d$. Numerical quadrature over that path and then over $y$ gives $S_m/S_L=0.985$ at the representative energy. The captured contribution is $0.985-0.207=0.778$, so the mean cosine has risen to about 0.22. The momentum-transfer cross section is now slightly below the capture cross section. It is 11 percent below the specular point-core value, which is the effect of the core's size under this rule. It is 18 percent below the isotropic value, a difference that also includes the change of exit rule.

The ratio now depends on $d/b_L$ and hence on energy. A mobility for this core would need an average over the ion velocities. The constant-rate formula with 0.985 inserted is an estimate: the ratio falls from 1.011 at $E=0.5k_BT$ to 0.962 at $E=4k_BT$, and the first-order thermal average for a weak field at 300 K is about 0.978.

Q: When does the core interfere with glancing orbits too?

A: When the critical radius shrinks to $d$. Since $r_c^4=C/E$, this happens at
$$
E=\frac C{d^4}=\frac{10.80}{2.5^4}\ \text{eV}\simeq0.28\ \text{eV}.
$$
Above that energy the Langevin barrier no longer lies outside the core, and our division into captured and glancing orbits fails.

Q: What about other attractive forces and wave effects?

A: Add a term $-D/r^6$ with $D=30$ eV Å$^6$, again a rough model value. The capture condition becomes
$$
b^2<\min_r\left[r^2+\frac{C}{Er^2}+\frac{D}{Er^4}\right].
$$
Numerical minimization gives a capture area 7.3 percent larger than the pure Langevin value at the same energy. I have not calculated the corresponding change in momentum transfer. The term also moves the barrier outward. Setting the derivative of the bracket to zero at $r=d$ gives $E=C/d^4+2D/d^6\simeq0.52$ eV for the energy at which the barrier reaches the core, so the 0.28 eV found above holds only for the pure $-C/r^4$ attraction.

For wave effects, the angular momentum at the capture edge is $\mu vb_L=117\hbar$. Many partial waves contribute, which favours a classical description here. This number does not give the size of the quantum correction. At much lower energy the number of partial waves falls and the classical description must be reconsidered.

Q: Does the example describe ions in an actual deposition chamber?

A: It describes slow ions in a weak field. The masses, pressure and polarizability are ordinary in rough terms, but 0.05 V/cm is low for the regions that accelerate ions towards a surface. At that field the heating is 13.5 K, small beside 300 K. If the isotropic mobility is held fixed, heating grows as $F^2$. At 1 V/cm it would be 400 times larger, about 5400 K, and the mean relative energy would be about 0.74 eV. That exceeds the limit set by the model core, 0.28 eV for the pure potential and 0.52 eV with the $r^{-6}$ term, so the polarization model could not be trusted there. Freshly sputtered atoms that are ionized before slowing down can also exceed this limit. Even at the thermal mean energy, the choice of short-range model matters: the specular finite core gives a momentum-transfer cross section 18 percent below the isotropic value. An ion moving in its own parent gas can also exchange charge resonantly, a process absent from this model.

Q: Then how should I state the original result?

A: For classical elastic scattering in a pure $-C/r^4$ potential, isotropic capture gives $S_m\simeq1.207\,S_L$. If you want 1.105, replace "scattered isotropically" by "reflected specularly from a vanishing hard core".
